**Transfer-length fits at equal gate voltage and at equal carrier density**

The program shows that a threshold $V_T$ correlated with channel length $L$ falsifies the fitted contact resistance $R_c$ when devices are compared at equal gate voltage $V_G$. It solves the current through two contacts and a gradual channel numerically, and fits the total resistance $r$ against $L$ by least squares. It asserts the closed form of $r$, the two-device error, the first-order errors of intercept and slope, and the sign of the intercept error on 100 random sets of lengths and linear trends. It also asserts the results for a $1/L$ threshold shift and for random scatter, the contact error of tangent-extrapolated thresholds, and the recovery of $2R_c$ with thresholds from $Y=I/\sqrt{g_m}$, where $I$ is the current and $g_m$ the transconductance. For the model MoS$_2$ set the true $2R_c$ is 1.200 kΩ·µm; the fit at equal $V_G=8$ V gives −0.471 kΩ·µm, and the fit at equal density gives 1.2000 kΩ·µm. The last part of the output sizes neglected effects; among them, a contact resistance falling as the inverse square root of the overdrive leaves the repaired value about 11% too high.

## Verification by program

```python
# RESULT UNDER TEST: a transfer-length fit made at equal gate voltage gives a wrong,
# possibly negative, contact resistance when the threshold is correlated with length;
# a fit at equal carrier density, with thresholds free of contact error, repairs it
# if the devices have the same mobility and contact resistance at that density.
# Symbols (SI): r = width-normalised total resistance (ohm m), rc = one contact,
# vg = gate voltage, vt = threshold, v = overdrive, C = gate capacitance per area,
# beta = d(vt)/dL, rho = sheet resistance, p and s = exponents of mobility and of rc.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

q, hbar, h = const.e, const.hbar, const.h
kT = const.k * 300.0
T_OX = 30e-9
C = 3.9 * const.epsilon_0 / T_OX
MU = 30e-4
RC = 0.6e-3
VD = 0.01
VG = 8.0
VT_MEAN = -2.0
V0 = VG - VT_MEAN
BETA = 2e6
LENGTHS = np.array([200, 400, 600, 800, 1000]) * 1e-9
MASS = 0.5 * const.m_e
DOS = 2 * MASS / (np.pi * hbar**2)      # two spins, two valleys
KUM = 1e-3                              # one kiloohm micrometre in ohm metre
NODES, WEIGHTS = np.polynomial.legendre.leggauss(4)


def linear_charge(u):
    return C * u


def fermi_charge(u):
    """Charge with finite density of states and temperature."""
    out = []
    for x in u:
        phi = brentq(lambda f: C * (x - f)
                     - q * DOS * kT * np.log1p(np.exp(q * f / kT)), -1, 1, xtol=1e-14)
        out.append(C * (x - phi))
    return np.array(out)


def total_r(vg, vt, length, rc=RC, p=0.0, s=0.0, charge=linear_charge):
    """Solve the current through contact, channel and contact; return VD/current."""
    v = vg - vt
    mu = MU * (v / V0)**p
    rcv = rc * (v / V0)**(-s)

    def mismatch(i):
        a, b = i * rcv, VD - i * rcv
        pot = (a + b) / 2 + (b - a) / 2 * NODES
        return mu * (b - a) / 2 * np.dot(WEIGHTS, charge(v - pot)) - i * length
    return VD / brentq(mismatch, 0, VD / (2 * rcv), xtol=1e-16, rtol=1e-14)


def series(vg, vt, lengths, **kw):
    g, t, l = np.broadcast_arrays(vg, vt, lengths)
    return np.array([total_r(a, b, c, **kw) for a, b, c in zip(g, t, l)])


def fit(lengths, r):
    slope, icpt = np.polyfit(lengths * 1e6, r, 1)
    return icpt, slope * 1e6


def residual(lengths, r):
    icpt, slope = fit(lengths, r)
    return r - icpt - slope * lengths


def linear_vt(beta, lengths=LENGTHS):
    return VT_MEAN + beta * (lengths - lengths.mean())


def moments(lengths):
    m = lengths.mean()
    var = np.mean((lengths - m)**2)
    skew = np.mean((lengths - m)**3) / var
    return var - m**2 - m * skew, m + skew


VM = V0 - VD / 2                        # mean overdrive at the channel middle
RHO = 1 / (MU * C * VM)
vt = linear_vt(BETA)

# Total resistance from the solved current against the closed form
r_gate = series(VG, vt, LENGTHS)
assert np.allclose(r_gate, 2 * RC + LENGTHS / (MU * C * (VG - vt - VD / 2)), rtol=1e-10)

# First-order intercept and slope errors, on unevenly spaced lengths and two gates
uneven = np.array([100, 150, 400, 700, 1500]) * 1e-9
M_u, S_u = moments(uneven)
tiny = 1e3
for gate in (VG, 4.0):
    up = fit(uneven, series(gate, linear_vt(tiny, uneven), uneven))
    dn = fit(uneven, series(gate, linear_vt(-tiny, uneven), uneven))
    ve = gate - VT_MEAN - VD / 2
    scale = tiny / (MU * C * ve**2)
    assert np.isclose((up[0] - dn[0]) / 2, scale * M_u, rtol=1e-5)
    assert np.isclose((up[1] - dn[1]) / 2, scale * S_u, rtol=1e-5)
# A mobility growing as density**p multiplies the intercept error by 1+p
up = fit(uneven, series(VG, linear_vt(tiny, uneven), uneven, p=0.3))[0]
dn = fit(uneven, series(VG, linear_vt(-tiny, uneven), uneven, p=0.3))[0]
assert np.isclose((up - dn) / 2, 1.3 * tiny * RHO / VM * M_u, rtol=2e-3)

# Two devices: exact error, and threshold difference at which the intercept vanishes
pair = LENGTHS[[0, -1]]
pair_vt = np.array([-2.7, -1.1])
pv = VG - pair_vt - VD / 2
pair_error = -pair.prod() * np.diff(pair_vt)[0] / (MU * C * pv.prod() * np.diff(pair)[0])
assert np.isclose(fit(pair, series(VG, pair_vt, pair))[0] - 2 * RC, pair_error, rtol=1e-8)
K = 2 * RC * MU * C * np.diff(pair)[0] / pair.prod()
pair_critical = K * VM**2 / (1 + K * VM)
found = brentq(lambda d: fit(pair, series(VG, np.array([VT_MEAN, VT_MEAN + d]),
                                          pair))[0], 0, 6)
assert np.isclose(found, pair_critical, rtol=1e-7)

# Sign of the error for large trends and random sets of lengths; r/L criterion
rng = np.random.default_rng(4)
for _ in range(100):
    ls = np.sort(rng.uniform(0.05, 1.5, rng.integers(2, 8))) * 1e-6
    b = rng.uniform(-3e6, 3e6)
    rr = series(VG, VT_MEAN + b * ls, ls)
    icpt = fit(ls, rr)[0]
    assert np.sign(icpt - 2 * RC) == -np.sign(b)
    ends = [0, -1]
    two = fit(ls[ends], rr[ends])[0]
    assert (two < 0) == (rr[-1] / ls[-1] > rr[0] / ls[0])

# Example at equal gate voltage
apparent, slope_app = fit(LENGTHS, r_gate)
res = residual(LENGTHS, r_gate)
r_squared = 1 - np.sum(res**2) / np.sum((r_gate - r_gate.mean())**2)
M, S = moments(LENGTHS)
first_order = RHO * BETA / VM * M
beta_c = brentq(lambda b: fit(LENGTHS, series(VG, linear_vt(b), LENGTHS))[0], 0, 4e6)
span = np.ptp(LENGTHS)
assert apparent < 0 < 2 * RC
reverse = fit(LENGTHS, series(VG, linear_vt(-BETA), LENGTHS))[0]

# Threshold shift proportional to 1/L: constant error first, curvature only second
def inverse_r(a):
    return series(VG, VT_MEAN - a / LENGTHS, LENGTHS)


a0 = 1e-10
inv_num = (fit(LENGTHS, inverse_r(a0))[0] - fit(LENGTHS, inverse_r(-a0))[0]) / 2
assert np.isclose(inv_num, -a0 / (MU * C * VM**2), rtol=1e-5)
curv = [np.linalg.norm(residual(LENGTHS, inverse_r(a))) for a in (1e-9, 2e-9)]
assert abs(curv[1] / curv[0] - 4) < 0.02
A_INV = 0.3e-6
r_inv = inverse_r(A_INV)
inv_app = fit(LENGTHS, r_inv)[0]
inv_r2 = 1 - np.sum(residual(LENGTHS, r_inv)**2) / np.sum((r_inv - r_inv.mean())**2)

# Scatter independent of length: all equally likely sign patterns are enumerated
SIGMA = 0.4
plus = series(VG, VT_MEAN + SIGMA, LENGTHS)
minus = series(VG, VT_MEAN - SIGMA, LENGTHS)
draws = np.array([fit(LENGTHS, np.where(np.array(c), plus, minus))[0]
                  for c in itertools.product([True, False], repeat=len(LENGTHS))])
w = 1 / len(LENGTHS) - LENGTHS.mean() * (LENGTHS - LENGTHS.mean()) / np.sum(
    (LENGTHS - LENGTHS.mean())**2)
scatter = RHO * SIGMA / VM * np.sqrt(np.sum((w * LENGTHS)**2))
assert abs(draws.mean() - 2 * RC) < 1e-8 * RC
assert np.isclose(draws.std(), scatter, rtol=0.01)   # second order in SIGMA/VM


# Threshold extraction from numerically differentiated transfer curves
def current_and_gm(gate, threshold, length, **kw):
    d = 0.02
    i0, ip, im = [VD / total_r(g, threshold, length, **kw)
                  for g in (gate, gate + d, gate - d)]
    return i0, (ip - im) / (2 * d)


def y_threshold(threshold, length, passes, **kw):
    """Each pass moves the fitting window to 5..15 V above the last estimate."""
    est = VT_MEAN
    for _ in range(passes):
        gates = est + np.linspace(5, 15, 6)
        y = []
        for g in gates:
            i0, gm = current_and_gm(g, threshold, length, **kw)
            y.append(i0 / np.sqrt(gm))
        a, b = np.polyfit(gates, y, 1)
        est = -b / a
    return est


def equal_density(passes, **kw):
    est = np.array([y_threshold(t, l, passes, **kw) for t, l in zip(vt, LENGTHS)])
    r = series(est + V0, vt, LENGTHS, **kw)
    true = np.mean(2 * RC * ((est + V0 - vt) / V0)**(-kw.get("s", 0.0)))
    return est, r, fit(LENGTHS, r)[0], true


y_est, r_dens, repaired, _ = equal_density(1)
assert np.max(abs(y_est - vt - VD / 2)) < 1e-5
assert np.isclose(repaired, 2 * RC, rtol=1e-5)

V_TAN = 5.0


def tangent_thresholds(rc):
    out = []
    for t, l in zip(vt, LENGTHS):
        g = t + VD / 2 + V_TAN
        i0, gm = current_and_gm(g, t, l, rc=rc)
        out.append(g - i0 / gm)
    return np.array(out)


tan_est = tangent_thresholds(RC)
tan_shift = tan_est - vt - VD / 2
assert np.allclose(tan_shift, -2 * RC * MU * C * V_TAN**2 / LENGTHS, atol=1e-5)
tan_app = fit(LENGTHS, series(tan_est + V0, vt, LENGTHS))[0]
small = RC / 1000
ratio = fit(LENGTHS, series(tangent_thresholds(small) + V0, vt, LENGTHS,
                            rc=small))[0] / (2 * small)
assert np.isclose(ratio, 1 + (V_TAN / V0)**2, rtol=2e-3)

# Neglected effects, for the numbers of the example
P_MU, S_RC = 0.3, 0.5
fermi_app = fit(LENGTHS, series(VG, vt, LENGTHS, charge=fermi_charge))[0]
mob_app = fit(LENGTHS, series(VG, vt, LENGTHS, p=P_MU))[0]
con_app = fit(LENGTHS, series(VG, vt, LENGTHS, s=S_RC))[0]
mob_fixed = equal_density(1, p=P_MU)[2]
mob_moved = equal_density(12, p=P_MU)[2]
assert np.isclose(mob_moved, 2 * RC, rtol=1e-4)
assert abs(mob_fixed - 2 * RC) > 10 * abs(mob_moved - 2 * RC)
con_moved, con_true = equal_density(12, s=S_RC)[2:]
V_SAT = 3e4
sat_add = RHO * MU * VD / V_SAT


def ballistic_g(n):
    eta = np.log(np.expm1(n / (DOS * kT)))
    integral = quad(lambda x: np.sqrt(x) / (4 * np.cosh((x - eta) / 2)**2), 0, 80,
                    limit=200)[0]
    return 4 * q**2 / h * np.sqrt(2 * MASS * kT) / (np.pi * hbar) * integral


n_low = 1e12
assert np.isclose(ballistic_g(n_low),
                  q**2 * n_low / kT * np.sqrt(kT / (2 * np.pi * MASS)), rtol=1e-3)
n_mean = C * VM / q
floor = 1 / ballistic_g(n_mean)
field = (VG - vt.min()) / T_OX
BARRIER = 3.0 * q
fn_exp = 4 * np.sqrt(2 * 0.42 * const.m_e) * BARRIER**1.5 / (3 * hbar * q * field)

print(f"Inputs: SiO2 {T_OX*1e9:.0f} nm, mobility {MU*1e4:.0f} cm2/Vs, Vd {VD*1e3:.0f} mV")
print(f"Inputs: V_G {VG:.1f} V, mean V_T {VT_MEAN:.1f} V, trend {BETA*1e-6:.1f} V/um")
print(f"Gate capacitance: {C*1e2:.4f} uF/cm2")
print(f"Mean density: {n_mean*1e-4:.3e} cm^-2; sheet resistance {RHO/1e3:.2f} kohm")
print(f"True 2Rc: {2*RC/KUM:.3f} kohm um (Rc = {RC/KUM:.3f})")
print("L nm | V_T V | n 1e12 cm^-2 | r equal V_G | r equal n (kohm um)")
for l, t, a, b in zip(LENGTHS, vt, r_gate, r_dens):
    dens = C * (VG - t - VD / 2) / q * 1e-16
    print(f"{l*1e9:.0f} | {t:.2f} | {dens:.3f} | {a/KUM:.3f} | {b/KUM:.3f}")
print(f"Equal V_G: apparent 2Rc {apparent/KUM:.3f} kohm um, Rc {apparent/2/KUM:.3f}")
print(f"Equal V_G: apparent sheet resistance {slope_app/1e3:.2f} kohm, R^2 {r_squared:.5f}")
print(f"Largest fit residual: {np.max(abs(res))/KUM:.3f} kohm um")
print(f"Length moment M: {M*1e12:.3f} um^2; slope moment {S*1e6:.3f} um")
print(f"Error of 2Rc: first order {first_order/KUM:.3f}, full {(apparent-2*RC)/KUM:.3f} kohm um")
for gate in (4.0, 8.0, 13.0):
    val = fit(LENGTHS, series(gate, vt, LENGTHS))[0]
    print(f"Apparent 2Rc at V_G {gate:.0f} V: {val/KUM:.3f} kohm um")
print(f"V_T span that makes 2Rc zero, five devices: {beta_c*span:.3f} V")
print(f"Same, only 200 and 1000 nm (V_T1 = -2 V): {pair_critical:.3f} V")
print(f"V_T span for 10% error of 2Rc, linear trend: {0.1*2*RC/abs(first_order)*BETA*span:.3f} V")
print(f"Reversed trend: apparent 2Rc {reverse/KUM:.3f} kohm um")
print(f"1/L shift, A = {A_INV*1e6:.2f} V um: apparent 2Rc {inv_app/KUM:.3f} kohm um")
print(f"1/L shift: first-order error {-A_INV*RHO/VM/KUM:.3f} kohm um, R^2 {inv_r2:.7f}")
print(f"Random V_T, sd {SIGMA:.1f} V: sd of 2Rc {draws.std()/KUM:.3f}, formula {scatter/KUM:.3f} kohm um")
print(f"Equal density, Y-function V_T: 2Rc {repaired/KUM:.4f} kohm um")
print(f"Tangent V_T at {V_TAN:.0f} V: shift {tan_shift[0]:.3f} V (200 nm), {tan_shift[-1]:.3f} V (1000 nm)")
print(f"Equal overdrive with tangent V_T: 2Rc {tan_app/KUM:.3f} kohm um")
print(f"Tangent V_T, small-Rc limit: 2Rc multiplied by {ratio:.4f}")
print("Neglected effects (2Rc in kohm um):")
print(f"Finite density of states, 300 K, equal V_G: {fermi_app/KUM:.3f}")
print(f"Mobility ~ v^{P_MU}, equal V_G: {mob_app/KUM:.3f}")
print(f"Same, Y function: fixed window {mob_fixed/KUM:.3f}, moved window {mob_moved/KUM:.3f}")
print(f"Rc ~ v^-{S_RC}, equal V_G: {con_app/KUM:.3f}")
print(f"Same, Y function, moved window: {con_moved/KUM:.3f} (true {con_true/KUM:.3f})")
print(f"Velocity saturation ({V_SAT*100:.0e} cm/s, rough) adds at most {sat_add/KUM:.3f}")
print(f"Ballistic floor of 2Rc at 300 K: {floor/KUM:.3f}")
print(f"Largest oxide field from carriers at the example V_G: {field*1e-8:.2f} MV/cm; tunnelling exponent {fn_exp:.0f}")
print(f"Electrostatic edge length 2 t_ox/pi: {2*T_OX/np.pi*1e9:.1f} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
Inputs: SiO2 30 nm, mobility 30 cm2/Vs, Vd 10 mV
Inputs: V_G 8.0 V, mean V_T -2.0 V, trend 2.0 V/um
Gate capacitance: 0.1151 uF/cm2
Mean density: 7.181e+12 cm^-2; sheet resistance 28.97 kohm
True 2Rc: 1.200 kohm um (Rc = 0.600)
L nm | V_T V | n 1e12 cm^-2 | r equal V_G | r equal n (kohm um)
200 | -2.80 | 7.755 | 6.565 | 6.992
400 | -2.40 | 7.468 | 12.344 | 12.784
600 | -2.00 | 7.181 | 18.584 | 18.576
800 | -1.60 | 6.893 | 25.345 | 24.367
1000 | -1.20 | 6.606 | 32.695 | 30.159
Equal V_G: apparent 2Rc -0.471 kohm um, Rc -0.236
Equal V_G: apparent sheet resistance 32.63 kohm, R^2 0.99775
Largest fit residual: 0.536 kohm um
Length moment M: -0.280 um^2; slope moment 0.600 um
Error of 2Rc: first order -1.623, full -1.671 kohm um
Apparent 2Rc at V_G 4 V: -3.566 kohm um
Apparent 2Rc at V_G 8 V: -0.471 kohm um
Apparent 2Rc at V_G 13 V: 0.465 kohm um
V_T span that makes 2Rc zero, five devices: 1.159 V
Same, only 200 and 1000 nm (V_T1 = -2 V): 1.421 V
V_T span for 10% error of 2Rc, linear trend: 0.118 V
Reversed trend: apparent 2Rc 2.793 kohm um
1/L shift, A = 0.30 V um: apparent 2Rc 0.446 kohm um
1/L shift: first-order error -0.870 kohm um, R^2 0.9999975
Random V_T, sd 0.4 V: sd of 2Rc 0.576, formula 0.576 kohm um
Equal density, Y-function V_T: 2Rc 1.2000 kohm um
Tangent V_T at 5 V: shift -0.518 V (200 nm), -0.104 V (1000 nm)
Equal overdrive with tangent V_T: 2Rc 1.517 kohm um
Tangent V_T, small-Rc limit: 2Rc multiplied by 1.2500
Neglected effects (2Rc in kohm um):
Finite density of states, 300 K, equal V_G: -0.465
Mobility ~ v^0.3, equal V_G: -0.983
Same, Y function: fixed window 0.962, moved window 1.200
Rc ~ v^-0.5, equal V_G: -0.542
Same, Y function, moved window: 1.334 (true 1.206)
Velocity saturation (3e+06 cm/s, rough) adds at most 0.029
Ballistic floor of 2Rc at 300 K: 0.067
Largest oxide field from carriers at the example V_G: 3.60 MV/cm; tunnelling exponent 64
Electrostatic edge length 2 t_ox/pi: 19.1 nm
ALL CHECKS PASSED
```
